# Notes: reading a barrier distribution from the ac conductivity of a metal-insulator composite

**Data.** The readings below are made for the exercise and rounded as data are. I model the composite as metal grains on a simple cubic lattice of spacing $a$, joined by insulating barriers. Each bond is a resistor of conductance $g$ in parallel with a capacitor $C$, the same for all bonds. I use the time factor $e^{i\omega t}$.

The dc conductivity is 2.00 × 10⁻⁶ S/m at 300 K and 4.15 × 10⁻⁸ S/m at 250 K. The high-frequency relative permittivity is $\varepsilon_\infty=$ 20. At 300 K the ac readings are:

| frequency (Hz) | modulus of $\sigma$ (S/m) | phase of $\sigma$ (degrees) |
|---|---|---|
| 100 | 2.93 × 10⁻⁶ | 32.3 |
| 300 | 4.88 × 10⁻⁶ | 45.6 |

Here $\sigma(\omega)$ is the total complex conductivity minus the displacement part $i\omega\varepsilon_\infty\varepsilon_0$. At high frequency every bond admittance tends to $i\omega C$, so $\varepsilon_\infty\varepsilon_0=C/a$.

The standard errors are 1 % for each dc value, 1 % for each ac modulus and 0.5 degrees for each phase. I take them as independent, and I take $\varepsilon_\infty$, frequency and temperature as free of error.

**Unknowns.** I write $g=g_*e^{-E/kT}$, with barriers $E$ drawn independently from a smooth density $n(E)$ with cumulative fraction $N(E)$. I want whatever the data fix about $g_*$ and $n(E)$.

## 1. The effective-medium condition

I replace every bond by an admittance $Y=\gamma+i\omega C$, so that $\sigma=\gamma/a$. Then I put one true bond $g+i\omega C$ back. The applied field acts as an emf $e$ in each bond along it. The true bond drives an extra current $J=(g-\gamma)(e+v)$, where $v$ is the induced potential difference between its ends. If $R$ is the resistance of the medium between neighbouring nodes, then $v=-RJ$, and

$$J=\frac{(g-\gamma)e}{1+R(g-\gamma)} .$$

Effective-medium theory demands $\langle J\rangle=0$, which is the same as $\langle 1/[1+R(g-\gamma)]\rangle=1$.

For $R$, I inject unit current at one node. By symmetry each of the six bonds there carries one sixth of it. Superposing the extraction at the neighbour doubles the current in the joining bond, so $R=1/(3Y)$. With $x=i\omega C/\gamma$ and $A=3Y-\gamma=\gamma(2+3x)$ the condition becomes

$$\left\langle\frac{A}{A+g}\right\rangle=\frac{2+3x}{3(1+x)} .\tag{1}$$

## 2. The dc limit

At $\omega=0$, $A_0=2\gamma_0$ and the right side is $2/3$. As a function of $E$, the quantity $A_0/(A_0+g)$ is a smoothed step of width $kT$, centred where $g=2\gamma_0$. If $n$ is constant over many $kT$ around the centre, the two halves of the smoothing cancel and the average is the fraction of barriers above the centre. The centre is therefore the barrier $E_c$ with $N(E_c)=1/3$, and

$$\sigma_0=\frac{g_*}{2a}\,e^{-E_c/kT}.\tag{2}$$

$E_c$ is the percolation barrier of this theory. To see this, let a fraction $p$ of bonds have one conductance $g$ and the rest none. The dc condition reads $1-p+2\gamma_0p/(2\gamma_0+g)=2/3$, and $\gamma_0$ vanishes at $p=1/3$.

## 3. The ac equation

I subtract the dc condition from (1). The difference $A/(A+g)-A_0/(A_0+g)$ falls off exponentially on both sides of $E_c$ on the scale $kT$, so only $n(E_c)$ enters. Substituting $g$ for $E$ gives the integral $kT\,n(E_c)\ln(A/A_0)$, with the principal logarithm. Define

$$\epsilon=kT\,n(E_c),\qquad S=\frac{\sigma(\omega)}{\sigma_0},\qquad x=\frac{i\omega\varepsilon_\infty\varepsilon_0}{\sigma(\omega)} .$$

Then, since $A/A_0=S(1+3x/2)$,

$$\epsilon\,\ln\!\left[S\left(1+\tfrac32x\right)\right]=\frac{x}{3(1+x)} .\tag{3}$$

Extreme disorder means $\epsilon\to0$ at fixed $S$. Then $x\to0$ and $x/\epsilon\to3\ln S$, which leaves

$$S\ln S=i w,\qquad w=\omega\tau,\qquad \tau=\frac{\varepsilon_\infty\varepsilon_0}{3\epsilon\sigma_0}.\tag{4}$$

The barrier density has dropped out of the shape and survives in the scales $\sigma_0$ and $\tau$.

**The symmetric hopping model gives the same equation.** I move the capacitors so that each joins a node to ground. The node equation without field is $C\,dV_i/dt=\sum_j g_{ij}(V_j-V_i)$, the master equation of hopping with symmetric rates $g_{ij}/C$. Let $G_0$ and $G_1$ be the potentials at a node and at its neighbour when unit current enters the node. Current balance gives $i\omega CG_0+6\gamma(G_0-G_1)=1$, so

$$R=2(G_0-G_1)=\frac{1-q}{3\gamma},\qquad q=i\omega CG_0 .$$

The average in (1) now equals $(2+q)/3$, with $A=\gamma(2+q)/(1-q)$, and the subtraction gives $\epsilon\ln(A/A_0)=q/3$. As $\epsilon\to0$, $q\to0$ and $A/A_0\to S$. The product $\gamma G_0$ tends to the lattice integral

$$W=\int_{-\pi}^{\pi}\!\frac{d^3k}{(2\pi)^3}\,\frac{1}{2\sum_{j=1}^{3}(1-\cos k_j)},$$

which is finite in three dimensions because the integrand grows only as $1/k^2$ at small $k$. Equation (4) returns with $\tau=WC/(3\epsilon\gamma_0)$.

## 4. Shape of the limiting curve

I set $S=re^{i\theta}$. The real part of $S\ln S$ must vanish, so $\ln r=\theta\tan\theta$, and the imaginary part gives

$$w=\frac{\theta\,e^{\theta\tan\theta}}{\cos\theta},\qquad 0\le\theta<\pi/2 .$$

At low frequency $S\simeq1+iw$, so the relaxation strength is $\Delta\varepsilon\,\varepsilon_0=\sigma_0\tau$. The dielectric loss $(\sigma'-\sigma_0)/\omega$ is proportional to

$$\frac{S'-1}{w}=\frac{\cos\theta\,(\cos\theta-e^{-\theta\tan\theta})}{\theta},$$

where primes denote real parts. Its maximum lies at $\theta=$ 0.708 rad, where $w_m=$ 1.71. The Barton-Nakajima-Namikawa (BNN) relation $\sigma_0=p\,\Delta\varepsilon\,\varepsilon_0\,\omega_m$ therefore has $p=1/w_m=$ 0.585.

## 5. Inference from the dc data

With $\beta=1/kT$, and subscripts 1 and 2 for 300 K and 250 K, equation (2) gives

$$E_c=\frac{\ln(\sigma_{0,1}/\sigma_{0,2})}{\beta_2-\beta_1},\qquad
\ln\frac{g_*}{a}=\ln2+\frac{\beta_2\ln\sigma_{0,1}-\beta_1\ln\sigma_{0,2}}{\beta_2-\beta_1}.$$

If $\delta_0$ is the relative dc error, the independent errors add in quadrature:

$$\delta E_c=\frac{\sqrt2\,\delta_0}{\beta_2-\beta_1},\qquad
\delta\ln\frac{g_*}{a}=\delta_0\,\frac{\sqrt{\beta_1^2+\beta_2^2}}{\beta_2-\beta_1}.$$

I find $E_c=$ 0.501 ± 0.002 eV. The prefactor is $g_*/a=$ 1040 S/m with a relative error of 7.8 %. The prefactor suffers more because it is an extrapolation to $\beta=0$.

## 6. First pass at the ac data: the limiting equation

Equation (4) gives $\epsilon=i\omega\varepsilon_\infty\varepsilon_0/(3\sigma_0S\ln S)$. This must be real, so its phase is a test and its real part is the estimate.

- At 100 Hz: phase 1.8 degrees, $n(E_c)=$ 0.719 per eV.
- At 300 Hz: phase 2.7 degrees, $n(E_c)=$ 0.737 per eV.

The phase at 300 Hz has a standard error of 0.93 degrees, from the formulas of section 8 with $x\to0$. The misfit is more than twice that. I therefore keep the terms in $x$ that the limit dropped.

## 7. Second pass: finite disorder

Equation (3) is just as explicit:

$$\epsilon=\frac{x}{3(1+x)\Lambda},\qquad \Lambda=\ln S+\ln\!\left(1+\tfrac32x\right).\tag{5}$$

- At 100 Hz: $n(E_c)=$ 0.651 per eV.
- At 300 Hz: $n(E_c)=$ 0.649 per eV.

Both phases of $\epsilon$ now vanish within their standard errors, and the two densities agree within the error of their difference. The limiting equation had put both densities too high, by 10 % and 14 %.

## 8. How the ac errors carry through

Let $\delta_m$ be the relative error of the modulus and $\delta_\theta$ the phase error in radians, so that $\delta\ln\sigma=\delta_m+i\delta_\theta$. Since $x\propto1/\sigma$, $dx/d\ln\sigma=-x$. The dc value enters (5) through $\ln S$ alone. Differentiating,

$$\delta\ln\epsilon=-P\,(\delta_m+i\delta_\theta)+\frac{\delta_0}{\Lambda},\qquad
P=\frac1{1+x}+\frac{1}{(1+\frac32x)\Lambda}.$$

The real part is the relative error of $n(E_c)$:

$$\delta\ln n=-\mathrm{Re}P\,\delta_m+\mathrm{Im}P\,\delta_\theta+\mathrm{Re}(1/\Lambda)\,\delta_0 .$$

The imaginary part is the error of the phase test:

$$\delta\arg\epsilon=-\mathrm{Im}P\,\delta_m-\mathrm{Re}P\,\delta_\theta+\mathrm{Im}(1/\Lambda)\,\delta_0 .$$

At 100 Hz the coefficients in $\delta\ln n$ are −1.66 for the modulus, −1.15 for the phase and 0.760 for the dc value. At 300 Hz they are −1.45, −0.557 and 0.576.

I average the two densities with equal weight. The ac errors are independent between the frequencies, but the dc error is shared and must be added before squaring. With $s_j^2=(\mathrm{Re}P_j\,\delta_m)^2+(\mathrm{Im}P_j\,\delta_\theta)^2$,

$$(\delta\bar n)^2=\tfrac14\left[n_1^2s_1^2+n_2^2s_2^2+\big(n_1\mathrm{Re}\tfrac1{\Lambda_1}+n_2\mathrm{Re}\tfrac1{\Lambda_2}\big)^2\delta_0^2\right].$$

## 9. Result

| parameter | value | standard error |
|---|---|---|
| $E_c$ (eV) | 0.501 | 0.002 |
| $g_*/a$ (S/m) | 1040 | 81 |
| $n(E_c)$ (per eV) | 0.650 | 0.009 |

At 300 K this means $\epsilon=$ 0.0168. The scale in (4) is then $\tau=$ 1.76 ms, and the limiting curve puts the loss peak at 155 Hz, between my two frequencies.

These values rest on equal bond capacitances, independent barriers, the effective-medium condition and a density $n(E)$ that is constant over many $kT$ around $E_c$. The data fix one point of the cumulative distribution, $N(E_c)=1/3$, and its slope there. Under these premises, densities that share both, with the same $g_*/a$, give the same readings.